# Green's function and self-energy of the Hubbard atom

## The question

A single orbital can hold one electron of each spin. Its Hamiltonian is

$$H=e\,(n_\uparrow+n_\downarrow)+U\,n_\uparrow n_\downarrow ,\qquad n_s=c_s^\dagger c_s ,$$

where $e$ is the orbital energy and $U$ is the energy of interaction between two electrons in the orbital. The operators obey $\{c_s,c_{s'}^\dagger\}=\delta_{ss'}$ and $\{c_s,c_{s'}\}=0$. The orbital exchanges electrons and energy with a reservoir at temperature $T>0$ and chemical potential $\mu$. The coupling to the reservoir is so weak that it fixes the probabilities of the states but does not enter $H$. Hartree atomic units are used, with $\hbar=1$.

The retarded Green's function for spin $s$ is

$$G_s(t)=-i\,\theta(t)\,\langle\{c_s(t),c_s^\dagger\}\rangle ,\qquad c_s(t)=e^{iHt}c_s\,e^{-iHt},$$

$$G_s(w)=\int_{-\infty}^{\infty}dt\;e^{i(w+i\eta)t}\,G_s(t),\qquad \eta\to0^+ .$$

The time evolution contains $H$ and not $H-\mu N$, so $w$ is an absolute energy, on the same scale as $e$. The energy measured from the chemical potential is called $W=w-\mu$.

## Part (a): the occupation

*Find the mean occupation $n$ of one spin in thermal equilibrium.*

**Answer.** The operators $n_\uparrow$ and $n_\downarrow$ commute with $H$, so the four occupation states are eigenstates. A state with energy $E$ and $N$ electrons has the statistical weight $e^{-(E-\mu N)/kT}$. Define

$$x=e^{(\mu-e)/kT},\qquad y=e^{-U/kT}.$$

The weights are then:

- empty orbital, $E=0$, $N=0$: weight $1$;
- one electron, spin up or spin down, $E=e$, $N=1$: weight $x$ for each of the two states;
- two electrons, $E=2e+U$, $N=2$: weight $e^{(2\mu-2e-U)/kT}=x^2y$.

A spin-down electron is present in one of the singly occupied states and in the doubly occupied state. Dividing the weight of these two states by the total weight gives

$$n=\frac{x+x^2y}{1+2x+x^2y}.$$

There is no magnetic field, so the spin-up occupation has the same value. The mean total number of electrons is $2n$.

## Part (b): the motion of the annihilation operator

*Find $c_\uparrow(t)$, and hence the anticommutator $\{c_\uparrow(t),c_\uparrow^\dagger\}$, as an operator.*

**Answer.** Two commutators are needed. For equal spins,

$$[c_\uparrow,n_\uparrow]=c_\uparrow c_\uparrow^\dagger c_\uparrow-c_\uparrow^\dagger c_\uparrow c_\uparrow=(1-c_\uparrow^\dagger c_\uparrow)c_\uparrow=c_\uparrow ,$$

because $c_\uparrow c_\uparrow=0$ removes the second term, and removes it again in the last step. For opposite spins, moving $c_\uparrow$ through $c_\downarrow^\dagger c_\downarrow$ produces two minus signs, so $[c_\uparrow,n_\downarrow]=0$. Therefore

$$[c_\uparrow,H]=e\,c_\uparrow+U\,n_\downarrow c_\uparrow=(e+U n_\downarrow)\,c_\uparrow .$$

Differentiating the definition of $c_\uparrow(t)$ gives

$$\frac{d c_\uparrow(t)}{dt}=i\,e^{iHt}[H,c_\uparrow]e^{-iHt}=-i\,e^{iHt}(e+Un_\downarrow)c_\uparrow e^{-iHt}.$$

Since $n_\downarrow$ commutes with $H$, it does not change in time and can be taken outside:

$$\frac{d c_\uparrow(t)}{dt}=-i(e+Un_\downarrow)\,c_\uparrow(t)
\quad\Rightarrow\quad
c_\uparrow(t)=e^{-i(e+Un_\downarrow)t}\,c_\uparrow .$$

The exponential contains only $n_\downarrow$, which commutes with $c_\uparrow^\dagger$ as well. It can be taken out of the anticommutator to the left, leaving $\{c_\uparrow,c_\uparrow^\dagger\}=1$:

$$\{c_\uparrow(t),c_\uparrow^\dagger\}=e^{-iet}\,e^{-iUt\,n_\downarrow}.$$

The occupation operator satisfies $n_\downarrow^2=n_\downarrow$, so $n_\downarrow^k=n_\downarrow$ for every integer $k\ge1$. The power series of the exponential becomes

$$e^{-iUt\,n_\downarrow}=1+n_\downarrow\sum_{k\ge1}\frac{(-iUt)^k}{k!}=1+n_\downarrow\,(e^{-iUt}-1).$$

Collecting terms,

$$\{c_\uparrow(t),c_\uparrow^\dagger\}=e^{-iet}(1-n_\downarrow)+e^{-i(e+U)t}\,n_\downarrow .$$

No average has been taken, so this holds whatever the state of the atom. It does depend on the conservation of $n_\downarrow$. If electrons could hop to a neighbouring atom, $n_\downarrow$ would change in time and the equation of motion would not close in this way.

## Part (c): the Green's function

*Find $G_\uparrow(w)$ and explain the weights of its poles. Which occupation enters if a magnetic field makes the two spins inequivalent?*

**Answer.** Averaging the result of part (b) replaces $n_\downarrow$ by $n=\langle n_\downarrow\rangle$. Each exponential $e^{-iEt}$ then gives the integral

$$-i\int_0^\infty dt\;e^{i(w+i\eta-E)t}=-i\cdot\frac{i}{w+i\eta-E}=\frac{1}{w+i\eta-E}.$$

The upper limit contributes nothing because of the factor $e^{-\eta t}$. With $E=e$ and $E=e+U$, and with $i\eta$ left unwritten from here on,

$$G_\uparrow(w)=\frac{1-n}{w-e}+\frac{n}{w-e-U}.$$

The poles are the energies at which a spin-up electron can be added or removed. If there is no spin-down electron, the change of energy is $e$; if there is one, it is $e+U$. The weights are the probabilities of these two situations, and they add to one. The first weight includes both the empty orbital, to which an electron can be added, and the state with one spin-up electron, from which it can be removed. Temperature and chemical potential can change the weights but not the pole positions.

In a magnetic field, with the spin axis chosen along the field, the one-electron part of $H$ becomes $e_\uparrow n_\uparrow+e_\downarrow n_\downarrow$. The term with $e_\downarrow$ commutes with $c_\uparrow$, so part (b) is repeated with $e$ replaced by $e_\uparrow$, and

$$G_\uparrow(w)=\frac{1-\langle n_\downarrow\rangle}{w-e_\uparrow}+\frac{\langle n_\downarrow\rangle}{w-e_\uparrow-U}.$$

Thus $n$ is the occupation of the opposite spin. It is neither the spin's own occupation nor the total electron number.

## Part (d): the self-energy

*The self-energy is defined by $\Sigma=G_0^{-1}-G^{-1}$, where $G_0$ is the Green's function at $U=0$. Find $\Sigma(w)$ without a field, and interpret its terms.*

**Answer.** At $U=0$ the two poles coincide and $G_0=1/(w-e)$. Write $a=w-e$. Over a common denominator,

$$G=\frac{(1-n)(a-U)+na}{a(a-U)}=\frac{a-(1-n)U}{a(a-U)},$$

because the terms $-na$ and $+na$ cancel. Hence

$$\Sigma=a-\frac{a(a-U)}{a-(1-n)U}
=a\,\frac{a-(1-n)U-a+U}{a-(1-n)U}
=\frac{n\,U\,a}{a-(1-n)U}.$$

To separate the constant part, write the factor $a$ in the numerator as $[a-(1-n)U]+(1-n)U$. This gives

$$\Sigma(w)=nU+\frac{n(1-n)\,U^2}{w-e-(1-n)U}.$$

The first term is the Hartree energy: the interaction with the average number of opposite-spin electrons. It is all that remains as $|w|\to\infty$. Keeping this term alone, with the exact $n$, gives one pole, at $e+nU$, in place of the two poles of $G$. A self-consistent mean-field treatment also has one pole for each spin, but it determines its own occupation from that pole, and this occupation in general differs from the exact $n$ of part (a).

The second term corrects this. Since $n_\downarrow^2=n_\downarrow$, the variance of the occupation is

$$\langle n_\downarrow^2\rangle-\langle n_\downarrow\rangle^2=n-n^2=n(1-n).$$

The strength of the second term is therefore $U^2$ times the variance of the opposite-spin occupation. It vanishes when that occupation is certainly 0 or certainly 1.

For $0<n<1$ the self-energy has a pole at $w=e+(1-n)U$. This is where the numerator of $G$ vanishes: a zero of $G$ makes $G^{-1}$, and hence $\Sigma$, infinite. The zero lies between the two poles of $G$.

## Part (e): half filling

*Half filling means one electron on average, so $n=1/2$. Find the chemical potential that produces it at $T>0$, for $U\neq0$. Then express $\Sigma$ and $G$ through $W=w-\mu$, and find the poles of $G$.*

**Answer.** Setting $n=1/2$ in part (a) and multiplying out,

$$2x+2x^2y=1+2x+x^2y\quad\Rightarrow\quad x^2y=1 .$$

The empty and the doubly occupied states must be equally probable. The logarithm of this condition is $2(\mu-e)-U=0$, so

$$\mu=e+\frac U2 .$$

In the self-energy, $n(1-n)=1/4$, and the denominator is $w-e-U/2=w-\mu=W$. Therefore

$$\Sigma=\frac U2+\frac{U^2}{4W}.$$

For the Green's function, $w-e=W+U/2$ and $w-e-U=W-U/2$, so

$$G=\frac12\left[\frac1{W+U/2}+\frac1{W-U/2}\right]=\frac{W}{W^2-U^2/4}.$$

The poles are at $W=\pm U/2$, each with weight $1/2$. For $U>0$ they are separated by a gap $U$, with the chemical potential at its centre. The self-energy gives the same poles, since

$$G^{-1}=w-e-\Sigma=W+\frac U2-\frac U2-\frac{U^2}{4W}=W-\frac{U^2}{4W}$$

vanishes when $W^2=U^2/4$. The Hartree term has cancelled against the shift of $\mu$. With the Hartree term alone, $G$ would be $1/W$, with a pole at the chemical potential. The full $G$ has a zero there.

The limit of weak interaction depends on the energy considered. For $|W|>|U|/2$,

$$G=\frac1W\,\frac{1}{1-U^2/(4W^2)}=\frac1W\left(1+\frac{U^2}{4W^2}+\dots\right),$$

and the first term suffices when $|U|\ll|W|$. Cutting this series off at any finite order leaves its singularity at $W=0$ and does not produce the two separate poles. The self-energy, by contrast, contains just two powers of $U$ at fixed $W$, and inserting it in $G^{-1}$ does produce them.

## Part (f): numerical example

*Take $e=-0.30$, $U=0.40$ and $kT=0.10$ hartree. (i) For $\mu=-0.35$ hartree, find $n$, the zero of $G$, and the values of $G$ and $\Sigma$ at $w=-0.10$ hartree. (ii) Find $\mu$ and the gap at half filling, and evaluate $G$ and $\Sigma$ at several energies.*

**Answer (i).** Here $x=e^{-0.5}$ and $y=e^{-4}$, so $x^2y=e^{-5}$ and

$$n=\frac{e^{-0.5}+e^{-5}}{1+2e^{-0.5}+e^{-5}}=0.2763 .$$

The pole at $-0.30$ hartree has weight $0.7237$, and the pole at $0.10$ hartree has weight $0.2763$. The zero of $G$ is at

$$e+(1-n)U=-0.30+0.7237\times0.40=-0.0105\ \text{hartree}.$$

At $w=-0.10$ hartree, $w-e=0.20$ and $w-e-U=-0.20$ hartree. Thus

$$G=\frac{0.7237}{0.20}-\frac{0.2763}{0.20}=2.237\ \text{hartree}^{-1},$$

$$\Sigma=0.20-\frac1{2.237}=-0.247\ \text{hartree}.$$

The self-energy is negative here although the interaction is repulsive. The Hartree term is $nU=0.111$ hartree, but the chosen energy lies below the pole of $\Sigma$, where the second term is negative and, in this case, larger in magnitude.

**Answer (ii).** Half filling requires $\mu=-0.30+0.20=-0.10$ hartree. The empty and doubly occupied states then each have probability $0.060$, and each singly occupied state has $0.440$. The weight of the lower pole is the probability that no spin-down electron is present, $0.060+0.440=0.500$.

The poles are at $W=\pm0.20$ hartree, and the gap is $0.40$ hartree, or $10.9$ eV. At $W=0.10$ hartree, for example,

$$G=\frac{0.10}{0.01-0.04}=-3.33\ \text{hartree}^{-1},\qquad
\Sigma=0.20+\frac{0.16}{0.40}=0.60\ \text{hartree}.$$

Other energies give:

| $W$ (hartree) | $G$ (hartree$^{-1}$) | $\Sigma$ (hartree) |
|---:|---:|---:|
| $-0.10$ | $3.33$ | $-0.20$ |
| $0.05$ | $-1.33$ | $1.00$ |
| $0.10$ | $-3.33$ | $0.60$ |
| $0.30$ | $6.00$ | $0.333$ |
| $0.40$ | $3.33$ | $0.300$ |

As $W$ rises through the positive values in the table, $\Sigma$ falls towards its Hartree value of $0.20$ hartree.

## Part (g): low temperature

*Let $U>0$ and let $T\to0$ with $\mu$ fixed anywhere strictly between $e$ and $e+U$. Find $n$ and $\Sigma$. May the energy in the denominator of $\Sigma$ still be measured from $\mu$?*

**Answer.** Divide the numerator and denominator of $n$ by $x$:

$$n=\frac{1+xy}{x^{-1}+2+xy},\qquad x^{-1}=e^{-(\mu-e)/kT},\qquad xy=e^{-(e+U-\mu)/kT}.$$

Both exponents are negative and grow without limit in magnitude, so $x^{-1}$ and $xy$ vanish and $n\to1/2$. The atom holds one electron for every such $\mu$. The general self-energy becomes

$$\Sigma=\frac U2+\frac{U^2}{4\,(w-e-U/2)} .$$

The energy is measured from the midpoint $e+U/2$ between the two poles. It may be measured from $\mu$ only if $\mu$ is placed at that midpoint. At $T>0$ half filling forces this choice; in the limit $T\to0$ it does not.

For the same $e$ and $U$, take $kT=0.005$ and $\mu=-0.20$ hartree, for which $n=0.500$. At $W=0.15$ hartree the absolute energy is $w=-0.05$ hartree, which is $0.05$ hartree above the midpoint. The correct value is

$$\Sigma=0.20+\frac{0.16}{4\times0.05}=1.00\ \text{hartree}.$$

Measuring from $\mu$ would give $0.20+0.16/(4\times0.15)=0.467$ hartree, less than half the correct value.

## Part (h): a definite spin

*Suppose the atom is known to hold exactly one electron, with spin up. Find the self-energy for each spin. How is the result of part (e) recovered from such states?*

**Answer.** The operator identity of part (b) holds for this state too. For spin up, the opposite-spin occupation is $\langle n_\downarrow\rangle=0$; for spin down, it is $\langle n_\uparrow\rangle=1$. Hence

$$G_\uparrow=\frac1{w-e},\quad\Sigma_\uparrow=0;\qquad
G_\downarrow=\frac1{w-e-U},\quad\Sigma_\downarrow=U .$$

Neither self-energy depends on $w$. If the electron instead has spin down, the two results are exchanged. For an equal mixture of the two states, the average in the definition of $G$ gives

$$G_\uparrow=\frac12\left[\frac1{w-e}+\frac1{w-e-U}\right],$$

which is the half-filled Green's function. Its inverse gives the self-energy with the pole. Averaging the self-energies of the two states would instead give $(0+U)/2=U/2$, the Hartree term alone. The two procedures differ because the inverse of an average is not the average of the inverses.

The difference can be evaluated at the complex energy $W=0.10+0.05i$ hartree, with $\mu=-0.10$ hartree. The mixture gives

$$\Sigma=0.20+\frac{0.04}{0.10+0.05i}=0.52-0.16i\ \text{hartree},$$

whereas the average of the two self-energies is $0.20$ hartree.

In this model, then, the pole of $\Sigma$ expresses the statistical uncertainty of the opposite-spin occupation. It does not describe the decay of an added electron, since the poles of $G$ lie on the real axis. A magnetic field can remove the uncertainty. If $e_\uparrow<e_\downarrow$, the two singly occupied states have the probability ratio $e^{-(e_\downarrow-e_\uparrow)/kT}$. This tends to zero as $T\to0$ at fixed field, and an atom holding one electron is left with spin up. The half-filled formula of part (e) therefore requires both spin directions to be equally probable.

The numerical check checks the formulas of parts (c), (d), (e) and (h) at complex energies against direct integration of the time-dependent definition, including the Green's function in a magnetic field. The values at real energies in parts (f) and (g) are checked against a sum over the eigenstates of $H$.

## Values computed for the example and the checks

```
level e = -0.30 hartree, U = 0.40 hartree, kT = 0.10 hartree
GENERAL FILLING
mu = -0.35 hartree
occupation per spin n = 0.27627
pole of G at w = -0.3000 hartree, weight 0.72373
pole of G at w = 0.1000 hartree, weight 0.27627
zero of G at w = -0.01051 hartree
Hartree term n U = 0.11051 hartree
at w = -0.10 hartree: G = 2.23728 1/hartree
at w = -0.10 hartree: Sigma = -0.24697 hartree
MAGNETIC SPLITTING, same mu and kT
e_up = -0.33 hartree, e_dn = -0.27 hartree
n_up = 0.36288, n_dn = 0.20049
HALF FILLING
mu found from n = 1/2: -0.100000 hartree
probability, empty: 0.05960
probability, each singly occupied state: 0.44040
probability, doubly occupied: 0.05960
pole of G at W = -0.2000 hartree, weight 0.5000
pole of G at W = 0.2000 hartree, weight 0.5000
gap = 0.4000 hartree = 10.885 eV
W = -0.10 hartree: G = 3.33333 1/hartree, Sigma = -0.20000 hartree
W = 0.05 hartree: G = -1.33333 1/hartree, Sigma = 1.00000 hartree
W = 0.10 hartree: G = -3.33333 1/hartree, Sigma = 0.60000 hartree
W = 0.30 hartree: G = 6.00000 1/hartree, Sigma = 0.33333 hartree
W = 0.40 hartree: G = 3.33333 1/hartree, Sigma = 0.30000 hartree
LOW TEMPERATURE, mu off centre
kT = 0.005 hartree, mu = -0.20 hartree, n = 0.500000
W = w - mu = 0.15 hartree, w = -0.05 hartree
Sigma from eigenstates = 1.00000 hartree
formula, energy from e + U/2: 1.00000 hartree
formula, energy from mu: 0.46667 hartree
PURE SPIN-UP STATE AND MIXTURE, at W = 0.10 + 0.05i hartree
pure state: |Sigma_up| = 0.0000 hartree
pure state: Re Sigma_dn = 0.4000 hartree
mixture: Re Sigma = 0.5200 hartree
mixture: Im Sigma = -0.1600 hartree
average of the two pure-state Re Sigma_up = 0.2000 hartree
```
